# Kagome density of states: which side is the flat band on?

## Model and conventions

The vanadium net of CsV₃Sb₅ is represented here by a one-orbital model: an ideal kagome net with equal on-site energies, taken as the zero of energy, and hopping between nearest neighbours. The hopping matrix element is $-t$ with an assumed $t=$ 0.4 eV. The electrons do not interact, the temperature is zero, and both spins are filled equally.

The density of states $\rho(E)$ is counted per site and per spin, so it integrates to 1. The filling $\nu$ is the occupied fraction of all states. The assumed filling is $\nu=5/12$, which the derivation below identifies as a van Hove filling. The task is to find $\rho(E)$ and the Fermi level $E_F$.

The tool is the line-graph mapping. Kagome sites are the midpoints of honeycomb edges, and two of them are neighbours when their edges share a vertex. Let $B$ have one row per honeycomb vertex and one column per edge, with entry 1 where the vertex ends the edge and 0 elsewhere. Counting shared vertices and shared edges gives

$$B^TB=A_K+2,\qquad BB^T=A_H+3,$$

where $A_K$ and $A_H$ are the adjacency matrices of the kagome and honeycomb nets: 1 for neighbours, 0 otherwise.

## Wrong attempt (contains a sign error)

*One line in this section is faulty, and the results drawn from it are wrong.*

1. $B^TB$ has no negative eigenvalue, so the lowest eigenvalue of $A_K$ is $-2$. It belongs to the flat band.
2. The Hamiltonian is $H=tA_K$.
3. The flat band therefore lies at the bottom, at $-2t$, and
$$\rho_{\text{wrong}}(E)=\tfrac13\,\delta(E+2t)+\tfrac23\,\rho_H(E-t),$$
where $\rho_H$ is the honeycomb density of states per site.
4. At $\nu=5/12$ the flat band takes $1/3$ of all states. The remaining $1/12$ fills the lowest $1/8$ of the honeycomb states, which puts the Fermi level at $E_F=$ −0.465 eV.

## The symptom

Put the same amplitude on every site. Each kagome site has four neighbours, and each contributes $-t$, so this state is an eigenstate with energy $-4t$. The wrong spectrum starts at $-2t$ and has no room for it.

## The faulty line

Line 2 is at fault. Matrix elements $-t$ mean

$$H=-tA_K.$$

The minus sign reverses the order of the levels: the lowest eigenvalue of $A_K$ becomes the highest energy. Line 1 is correct, but it describes the adjacency matrix, not the Hamiltonian.

## Mended derivation

**Step 1: the bands.** Let $a$ and $b$ be the Bloch phases along two primitive translations. For each wave vector,

$$B=\begin{pmatrix}1&1&1\\1&e^{ia}&e^{ib}\end{pmatrix},\qquad f=1+e^{ia}+e^{ib},$$

with $B^T$ replaced by $B^\dagger$. The $2\times2$ matrix $BB^\dagger$ has eigenvalues $3\pm|f|$. The $3\times3$ matrix $B^\dagger B$ has the same two and one additional zero. Subtracting 2 and multiplying by $-t$ gives

$$E=2t,\qquad E=-t\pm t|f|,\qquad 0\le|f|\le3.$$

**Step 2: the mapping.** One band of three is flat. The other two are the honeycomb levels $\pm t|f|$ shifted by $-t$. Hence

$$\boxed{\rho(E)=\tfrac13\,\delta(E-2t)+\tfrac23\,\rho_H(E+t)}$$

The dispersive part runs from $-4t$ to $2t$, and the flat band sits at its top edge.

**Step 3: closed form of $\rho_H$.** With $p=(a-b)/2$ and $q=(a+b)/2$,

$$|f|^2=1+4\cos^2p+4\cos p\cos q.$$

The phases $p$ and $q$ are independent and uniformly distributed. Averaging over $q$ and setting $y=4\cos^2p$ gives the probability density of $|f|^2$ at the value $\varepsilon^2$:

$$g=\frac1{\pi^2}\int\frac{dy}{\sqrt{y(4-y)(y-y_1)(y_2-y)}},\qquad y_{1,2}=(1\mp\varepsilon)^2.$$

The integral covers the values of $y$ that lie both between 0 and 4 and between $y_1$ and $y_2$. It is a complete elliptic integral. Each cell has two sites and the levels $\pm t|f|$, so $\rho_H=\varepsilon g/t$ at energy $\pm\varepsilon t$:

$$\rho_H(\pm\varepsilon t)=\frac{2\varepsilon}{\pi^2t\sqrt P}\,K\!\left(\frac QP\right),\qquad 0<\varepsilon<3,\ \varepsilon\ne1.$$

Here $P$ is the larger and $Q$ the smaller of $(1+\varepsilon)^3(3-\varepsilon)$ and $16\varepsilon$. The argument of $K$ is the parameter $m$ in

$$K(m)=\int_0^{\pi/2}\frac{d\theta}{\sqrt{1-m\sin^2\theta}}.$$

**Step 4: landmarks.** For small $\varepsilon$ the formula gives $\rho_H\approx\varepsilon/(\sqrt3\,\pi t)$, so the density vanishes linearly at the Dirac energy $E=-t$. At $\varepsilon=1$ the two candidates for $P$ are equal, $m$ reaches 1, and $K$ diverges logarithmically. This gives van Hove peaks at $E=-2t$ and $E=0$.

**Step 5: filling.** The expression for $|f|^2$ can also be written as

$$|f|^2=1+8\cos\frac a2\cos\frac b2\cos\frac{a-b}2.$$

For $a$ and $b$ between $-\pi$ and $\pi$, the first two cosines are positive. Thus $|f|>1$ means $|a-b|<\pi$, which holds on $3/4$ of the zone. The lower dispersive band has this fraction of its states below $-2t$, and the upper one has the remaining fraction, $1/4$, below $0$. The van Hove fillings are therefore

$$\nu(-2t)=\tfrac13\cdot\tfrac34=\tfrac14,\qquad \nu(0)=\tfrac13\left(1+\tfrac14\right)=\tfrac5{12}.$$

At the assumed filling the Fermi level is $E_F=0$, on the upper van Hove peak.

## Size of the error

In the wrong spectrum, the Fermi level satisfies $E_F=t(1-\varepsilon_*)$, where $\varepsilon_*$ follows from

$$\int_{\varepsilon_*}^{3}t\,\rho_H(\varepsilon t)\,d\varepsilon=\frac18 .$$

The solution is $\varepsilon_*=$ 2.162. The two answers compare as follows.

| Quantity | Wrong | Correct |
|---|---:|---:|
| Flat band | $-2t$ | $2t$ |
| Dispersive range | $-2t$ to $4t$ | $-4t$ to $2t$ |
| Dirac energy | $t$ | $-t$ |
| Van Hove energies | $0$, $2t$ | $-2t$, $0$ |
| Van Hove fillings | $7/12$, $3/4$ | $1/4$, $5/12$ |
| $E_F$ at $\nu=5/12$ | −0.465 eV | 0 eV |

The sign error places the Fermi level too low by 0.465 eV in this model. It also replaces the divergent density of states at the Fermi level by the finite value 0.271 per eV, per site and per spin.

Both spectra have a van Hove peak at $E=0$, so that peak position alone cannot expose the slip. The filling can: the peak belongs to $\nu=5/12$ in the correct spectrum and to $\nu=7/12$ in the wrong one.

For a real hopping matrix element $h$ of either sign, $H=hA_K$ puts the flat band at $-2h$ and the uniform state at $4h$. Negative $h$ places the flat band at the top; positive $h$ places it at the bottom.